# Why G Γ G† misses bound electrons that leave the transmission unchanged: a numerical check

```python
"""
Result under test: for a device between two leads the steady density matrix is
  rho = int dE/(2 pi) sum_a f_a G Gamma_a G^dagger + sum_b n_b Z_b phi_b phi_b^dagger
G: retarded Green function of the device; Gamma_a: broadening by lead a;
f_a: Fermi function of lead a; phi_b: normalized device part of a bound state
outside the lead bands; Z_b: its weight in the device; n_b: its occupation.
The second term is absent from G Gamma G^dagger, and n_b does not enter the
transmission. Energies in eV; times in hbar/eV; test models use |hopping| = 1.
"""
from collections import namedtuple
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq
from scipy.special import expit

Junction = namedtuple("Junction", "h v_left c_left v_right c_right hop")
KB = sc.k / sc.e
FULL = 1.0e4          # chemical potential that fills every state


def fermi(energy, mu, kt):
    return expit(-(np.asarray(energy) - mu) / kt)


def surface_green(z, center, hop):
    """Retarded Green function at the end site of a semi-infinite chain."""
    x = np.asarray(z, dtype=complex) - center
    w = 2 * abs(hop)
    return (x - np.sqrt(x - w) * np.sqrt(x + w)) / (2 * hop**2)


def green(j, z):
    """Device Green function and the scalar broadenings of both leads."""
    z = np.atleast_1d(np.asarray(z, dtype=complex))
    gl = surface_green(z, j.c_left, j.hop)
    gr = surface_green(z, j.c_right, j.hop)
    pl = np.outer(j.v_left, j.v_left)
    pr = np.outer(j.v_right, j.v_right)
    m = (z[:, None, None] * np.eye(len(j.h)) - j.h
         - gl[:, None, None] * pl - gr[:, None, None] * pr)
    return np.linalg.inv(m), -2 * gl.imag, -2 * gr.imag


def energy_grid(j, marks=(), n=100):
    """Gauss points over the union of the lead bands, split at band edges
    and into panels narrow enough to resolve resonances (n points each)."""
    w = 2 * abs(j.hop)
    edges = {c + s * w for c in (j.c_left, j.c_right) for s in (-1, 1)}
    lo, hi = min(edges), max(edges)
    cuts = sorted(edges | {m for m in marks if lo < m < hi})
    x, wt = np.polynomial.legendre.leggauss(n)
    theta = x * np.pi / 2
    points, weights = [], []
    for start, stop in zip(cuts[:-1], cuts[1:]):
        panels = max(1, int(np.ceil(4 * (stop - start) / abs(j.hop))))
        borders = np.linspace(start, stop, panels + 1)
        for a, b in zip(borders[:-1], borders[1:]):
            points.append((a + b) / 2 + (b - a) / 2 * np.sin(theta))
            weights.append((b - a) / 2 * np.cos(theta) * np.pi / 2 * wt)
    return np.concatenate(points), np.concatenate(weights)


def fermi_marks(mu_l, mu_r, kt):
    return [m + s * 12 * kt for m in (mu_l, mu_r) for s in (-1, 1)]


def lead_density(j, mu_l, mu_r, kt, n=100):
    """Density matrix from G Gamma G^dagger alone."""
    e, w = energy_grid(j, fermi_marks(mu_l, mu_r, kt), n)
    g, gam_l, gam_r = green(j, e)
    rho = 0
    for v, gam, mu in ((j.v_left, gam_l, mu_l), (j.v_right, gam_r, mu_r)):
        a = g @ v
        weight = w * gam * fermi(e, mu, kt) / (2 * np.pi)
        rho = rho + (a * weight[:, None]).T @ a.conj()
    return rho


def transmission(j, e):
    g, gam_l, gam_r = green(j, e)
    return gam_l * gam_r * abs((g @ j.v_right) @ j.v_left)**2


def current_integral(j, mu_l, mu_r, kt):
    e, w = energy_grid(j, fermi_marks(mu_l, mu_r, kt))
    return np.sum(w * transmission(j, e)
                  * (fermi(e, mu_l, kt) - fermi(e, mu_r, kt)))


def bound_states(j):
    """List of (energy, device weight Z, normalized device vector)."""
    w = 2 * abs(j.hop)
    bottom = min(j.c_left, j.c_right) - w
    top = max(j.c_left, j.c_right) + w

    def effective(e):
        gl = float(surface_green(e, j.c_left, j.hop).real)
        gr = float(surface_green(e, j.c_right, j.hop).real)
        return (j.h + gl * np.outer(j.v_left, j.v_left)
                + gr * np.outer(j.v_right, j.v_right)), gl, gr

    found = []
    for i in range(len(j.h)):
        def gap(e, i=i):
            return np.linalg.eigvalsh(effective(e)[0])[i] - e
        if gap(bottom) < 0:
            eb = brentq(gap, bottom - 60, bottom, xtol=1e-12)
        elif gap(top) > 0:
            eb = brentq(gap, top, top + 60, xtol=1e-12)
        else:
            continue
        m, gl, gr = effective(eb)
        phi = np.linalg.eigh(m)[1][:, i]
        slope = 0.0
        for v, g in ((j.v_left, gl), (j.v_right, gr)):
            slope -= g**2 / (1 - j.hop**2 * g**2) * abs(v @ phi)**2
        found.append((eb, 1 / (1 - slope), phi))
    return found


def bound_density(j, mu, kt):
    rho = np.zeros_like(j.h)
    for eb, z, phi in bound_states(j):
        rho = rho + fermi(eb, mu, kt) * z * np.outer(phi, phi.conj())
    return rho


def lead_matrix(m, center, hop):
    return (center * np.eye(m) + hop * np.eye(m, k=1) + hop * np.eye(m, k=-1))


def full_chain(j, m):
    """Device with m explicit sites in each lead."""
    n = len(j.h)
    h = np.zeros((2 * m + n, 2 * m + n), dtype=j.h.dtype)
    h[:m, :m] = lead_matrix(m, j.c_left, j.hop)
    h[m + n:, m + n:] = lead_matrix(m, j.c_right, j.hop)
    h[m:m + n, m:m + n] = j.h
    h[m:m + n, m - 1] = h[m - 1, m:m + n] = j.v_left
    h[m:m + n, m + n] = h[m + n, m:m + n] = j.v_right
    return h


def wave_transmission(j, e):
    """Transmission from direct matching of travelling waves."""
    n = len(j.h)
    kl = np.arccos((e - j.c_left) / (2 * j.hop))
    kr = np.arccos((e - j.c_right) / (2 * j.hop))
    a = np.zeros((n + 2, n + 2), dtype=complex)
    rhs = np.zeros(n + 2, dtype=complex)
    a[0, 0] = e - j.c_left - j.hop * np.exp(1j * kl)
    rhs[0] = -(e - j.c_left - j.hop * np.exp(-1j * kl))
    a[0, 1:n + 1] = -j.v_left
    a[1:n + 1, 0] = -j.v_left
    rhs[1:n + 1] = j.v_left
    a[1:n + 1, 1:n + 1] = e * np.eye(n) - j.h
    a[1:n + 1, n + 1] = -j.v_right
    a[n + 1, 1:n + 1] = -j.v_right
    a[n + 1, n + 1] = e - j.c_right - j.hop * np.exp(1j * kr)
    out = np.linalg.solve(a, rhs)[-1]
    return abs(out)**2 * np.sin(kr) / np.sin(kl)


def evolve(j, m, start, mu_l, mu_r, kt, times, n_bound):
    """Join filled leads to a device in state 'start'; follow rho(t).
    Returns rho(t) near the device, its bound part, bound occupations."""
    n = len(j.h)
    energy, vec = np.linalg.eigh(full_chain(j, m))
    rho0 = np.zeros((2 * m + n, 2 * m + n))
    for block, c, mu in ((slice(0, m), j.c_left, mu_l),
                         (slice(m + n, None), j.c_right, mu_r)):
        ek, vk = np.linalg.eigh(lead_matrix(m, c, j.hop))
        rho0[block, block] = (vk * fermi(ek, mu, kt)) @ vk.T
    rho0[m:m + n, m:m + n] = start
    r = (vec.T @ rho0 @ vec).astype(complex)
    near = vec[m - 1:m + n + 1]
    total, bound = [], []
    for t in times:
        u = near * np.exp(-1j * energy * t)
        total.append(u @ r @ u.conj().T)
        ub = u[:, :n_bound]
        bound.append(ub @ r[:n_bound, :n_bound] @ ub.conj().T)
    return np.array(total), np.array(bound), r[:n_bound, :n_bound].real


def left_link_current(j, rho):
    n = len(j.h)
    return -2 * np.imag(rho[:, 1:n + 1, 0] @ j.v_left)


# ---------- test model with one bound state ----------
one = Junction(np.array([[-2.6, -0.8], [-0.8, 0.3]]), np.array([-0.7, 0.0]),
               0.0, np.array([0.0, -0.7]), 0.0, -1.0)
states = bound_states(one)
assert len(states) == 1 and states[0][0] < -2.3
eb1, z1, phi1 = states[0]
chain_e, chain_v = np.linalg.eigh(full_chain(one, 80))
assert abs(chain_e[0] - eb1) < 1e-8
assert abs(np.sum(chain_v[80:82, 0]**2) - z1) < 1e-8

# what a small positive imaginary energy does at the pole
eta_rows = []
for eta in (1e-3, 1e-4):
    x, wt = np.polynomial.legendre.leggauss(400)
    limit = np.arctan(0.3 / eta)
    theta = limit * x
    e = eb1 + eta * np.tan(theta)
    w = limit * wt * eta / np.cos(theta)**2 / (2 * np.pi)
    g, gam_l, gam_r = green(one, e + 1j * eta)
    own = np.einsum("e,eij,ekj->ik", w * 2 * eta, g, g.conj())
    from_leads = sum(np.sum(w * gam * np.sum(abs(g @ v)**2, axis=1))
                     for v, gam in ((one.v_left, gam_l), (one.v_right, gam_r)))
    # the finite window cuts Lorentzian tails of relative size eta/0.3
    tol = 2 * eta / 0.3
    assert np.max(abs(own - z1**2 * np.outer(phi1, phi1))) < tol
    assert abs(from_leads - z1 * (1 - z1)) < tol
    eta_rows.append((eta, np.trace(own).real, from_leads))

# time evolution from an empty and from a filled device
mu_l, mu_r, kt_test = 0.5, -0.4, 0.1
steady = lead_density(one, mu_l, mu_r, kt_test)
landauer = current_integral(one, mu_l, mu_r, kt_test) / (2 * np.pi)
start_rows = []
for start in (np.zeros((2, 2)), np.eye(2)):
    rho_t, _, occ = evolve(one, 500, start, mu_l, mu_r, kt_test,
                           np.linspace(250, 450, 41), 1)
    late = rho_t.mean(axis=0)[1:3, 1:3]
    expected = steady + occ[0, 0] * z1 * np.outer(phi1, phi1)
    # remaining transients fall as a power of time
    assert np.max(abs(late - expected)) < 2e-3
    flow = left_link_current(one, rho_t).mean()
    assert abs(flow - landauer) < 1e-3
    start_rows.append((occ[0, 0], np.trace(late).real, flow))
assert start_rows[1][1] - start_rows[0][1] > 0.3

# ---------- two bound states: undamped alternating current ----------
two = Junction(np.array([[-2.9, -0.5], [-0.5, -3.3]]), np.array([-0.7, 0.0]),
               0.0, np.array([0.0, -0.7]), 0.0, -1.0)
pair = bound_states(two)
assert len(pair) == 2 and max(p[0] for p in pair) < -2
beat = abs(pair[1][0] - pair[0][0])
times = 250 + np.arange(80) / 80 * 20 * 2 * np.pi / beat
assert times[-1] < 480
rho_t, rho_b, _ = evolve(two, 500, np.diag([1.0, 0.0]), mu_l, mu_r, kt_test,
                         times, 2)
flow_two = left_link_current(two, rho_t)
ac_part = left_link_current(two, rho_b)
mean_two = current_integral(two, mu_l, mu_r, kt_test) / (2 * np.pi)
assert np.max(abs(flow_two - mean_two - ac_part)) < 3e-3
assert np.max(abs(ac_part)) > 0.01
assert abs(flow_two.mean() - mean_two) < 1e-3

# ---------- bound state in a ring with flux: no net current ----------
hop_ring = -0.5 * np.exp(0.4j)
ring = np.diag([-3.5, -3.3, -3.6]).astype(complex)
for a, b in ((0, 1), (1, 2), (2, 0)):
    ring[a, b], ring[b, a] = hop_ring, np.conj(hop_ring)
loop = Junction(ring, np.array([-0.7, 0, 0]), 0.0, np.array([0, 0, -0.7]),
                0.0, -1.0)
h_loop = full_chain(loop, 60)
e_loop, v_loop = np.linalg.eigh(h_loop)
assert e_loop[0] < -2.1
psi = v_loop[:, 0]
bond = [-2 * np.imag(h_loop[60, k] * psi[k] * np.conj(psi[60]))
        for k in (61, 62)]
assert abs(bond[0]) > 1e-3 and abs(sum(bond)) < 1e-10

# ---------- Fe|MgO|Fe-like junction, rough round parameters ----------
LAYERS, SPACING = 4, 0.21                 # layer spacing in nm
HOP, SPLIT = -4.0, 2.0                    # iron hopping, exchange splitting
E_MG, E_O2S, E_O2P = 5.0, -18.0, -5.0     # orbital levels from Fermi energy
T_MG, T_O, T_MIX = -0.6, -0.2, -1.0       # Mg-Mg, O-O, Mg-O hopping
V_MG, V_O = -1.5, -1.0                    # coupling to iron
BIAS, TEMP = 0.3, 300.0
KT = KB * TEMP


def memory(s_left, s_right, bias=BIAS, shift=0.0, drop_2s=False, add_2p=False):
    """s = +1: lead band of majority spin; s = -1: minority spin."""
    h = np.zeros((3 * LAYERS, 3 * LAYERS))
    vl, vr = np.zeros(3 * LAYERS), np.zeros(3 * LAYERS)
    for k in range(LAYERS):
        a = 3 * k
        ramp = bias / 2 * (1 - 2 * (k + 1) / (LAYERS + 1)) + shift
        h[a, a], h[a + 1, a + 1] = E_MG + ramp, E_O2S + ramp
        h[a + 2, a + 2] = E_O2P + ramp
        h[a, a + 1] = h[a + 1, a] = T_MIX
        if k + 1 < LAYERS:
            b = a + 3
            h[a, b] = h[b, a] = T_MG
            h[a + 1, b + 1] = h[b + 1, a + 1] = T_O
            h[a + 2, b] = h[b, a + 2] = 1.0       # p lobe towards the right
            h[a, b + 2] = h[b + 2, a] = -1.0      # p lobe towards the left
    vl[:3] = V_MG, V_O, -1.0
    vr[-3:] = V_MG, V_O, 1.0
    kinds = [0] + ([] if drop_2s else [1]) + ([2] if add_2p else [])
    keep = [3 * k + q for k in range(LAYERS) for q in kinds]
    return Junction(h[np.ix_(keep, keep)], vl[keep],
                    -s_left * SPLIT / 2 + bias / 2, vr[keep],
                    -s_right * SPLIT / 2 - bias / 2, HOP)


channels = {"P": [(1, 1), (-1, -1)], "AP": [(1, -1), (-1, 1)]}
MU_L, MU_R = BIAS / 2, -BIAS / 2
result = {}
for name, pairs in channels.items():
    lead_q, miss_q, t_fermi, amps, amps_cold = [], [], [], [], []
    for sl, sr in pairs:
        jn = memory(sl, sr)
        filled = lead_density(jn, FULL, FULL, KT)
        filled_fine = lead_density(jn, FULL, FULL, KT, 200)
        assert np.max(abs(filled - filled_fine)) < 1e-7
        everything = filled + bound_density(jn, FULL, KT)
        assert np.max(abs(everything - np.eye(len(jn.h)))) < 1e-6
        low = [s for s in bound_states(jn) if s[0] < MU_R]
        assert len(low) == LAYERS
        q = np.trace(lead_density(jn, MU_L, MU_R, KT)).real
        q_fine = np.trace(lead_density(jn, MU_L, MU_R, KT, 200)).real
        assert abs(q - q_fine) < 1e-6
        lead_q.append(q)
        miss_q.append(sum(s[1] for s in low))
        t0 = transmission(jn, 0.0)[0]
        assert abs(t0 / wave_transmission(jn, 0.0) - 1) < 1e-7
        assert np.all(transmission(jn, [s[0] + 0.01 for s in low]) == 0)
        t_fermi.append(t0)
        unit = sc.e**2 / sc.h * 1e12
        amps.append(unit * current_integral(jn, MU_L, MU_R, KT))
        amps_cold.append(unit * current_integral(jn, MU_L, MU_R, KB * 10))
    result[name] = (lead_q, miss_q, t_fermi, sum(amps), sum(amps_cold))

# equilibrium density against diagonalization of a long finite junction
rest = memory(1, -1, bias=0.0)
e_all, v_all = np.linalg.eigh(full_chain(rest, 500))
rows = v_all[500:500 + len(rest.h)]
direct = (rows * fermi(e_all, 0.0, KT)) @ rows.T
lead_only = lead_density(rest, 0.0, 0.0, KT)
assert np.max(abs(lead_only + bound_density(rest, 0.0, KT) - direct)) < 1e-5
assert np.trace(direct - lead_only).real > 3

up = memory(1, 1)
levels = sorted(s[0] for s in bound_states(up) if s[0] < MU_R)
t_up = result["P"][2][0]
t_without = transmission(memory(1, 1, drop_2s=True), 0.0)[0]
assert abs(t_without / t_up - 1) > 0.01
t_shift = transmission(memory(1, 1, shift=-0.1), 0.0)[0]
with_p = memory(1, 1, add_2p=True)
t_p = transmission(with_p, 0.0)[0]
deep_p = sum(s[1] for s in bound_states(with_p) if s[0] < -12)

# potential of the missed charge spread evenly between grounded electrodes
missed = sum(result["P"][1])
thick = (LAYERS + 1) * SPACING
area = (2 * SPACING)**2 / 2
e_over_eps = sc.e / sc.epsilon_0 * 1e9              # V nm
peak = missed * e_over_eps * thick / (8 * area)
pts = 99
step = thick / (pts + 1)
lap = (2 * np.eye(pts) - np.eye(pts, k=1) - np.eye(pts, k=-1)) / step**2
phi_fd = np.linalg.solve(lap, np.full(pts, missed * e_over_eps / area / thick))
assert abs(phi_fd.max() / peak - 1) < 1e-8

print("TEST MODEL, lead hopping 1, energies in hopping units")
print(f"bound energy {eb1:.5f}, device weight Z {z1:.5f}")
print(f"Z^2 {z1**2:.5f}, Z(1-Z) {z1 * (1 - z1):.5f}")
for eta, own, leads in eta_rows:
    print(f"eta {eta:.0e}: 2 eta term {own:.5f}, Gamma term {leads:.5f}")
print(f"chemical potentials {mu_l}, {mu_r}; kT {kt_test}")
print(f"charge from G Gamma G^dagger {np.trace(steady).real:.4f} electrons")
print(f"Landauer particle current {landauer:.5f} (hopping/hbar)")
for label, row in zip(("empty", "filled"), start_rows):
    print(f"{label} start: bound occupation {row[0]:.4f}")
    print(f"  late charge {row[1]:.4f}, late current {row[2]:.5f}")
print(f"two bound levels {pair[0][0]:.4f}, {pair[1][0]:.4f}")
print(f"  largest sampled alternating current {np.max(abs(ac_part)):.4f}")
print(f"  mean current {flow_two.mean():.5f}, Landauer {mean_two:.5f}")
print(f"flux ring: bond currents {bond[0]:.4f}, {bond[1]:.4f}")
print("Fe|MgO|Fe MODEL, rough parameters, energies from Fermi level")
print(f"layers {LAYERS}, spacing {SPACING} nm, cell area {area:.4f} nm2")
print(f"iron hopping {HOP} eV, exchange splitting {SPLIT} eV")
print(f"levels Mg 3s {E_MG} eV, O 2s {E_O2S} eV")
print(f"hoppings Mg-Mg {T_MG}, O-O {T_O}, Mg-O {T_MIX} eV")
print(f"couplings to iron: Mg {V_MG}, O {V_O} eV")
print(f"bias {BIAS} V, temperature {TEMP:.0f} K, kT {KT:.5f} eV")
print(f"majority band bottom, right lead {up.c_right - 2 * abs(HOP):.3f} eV")
print("majority bound levels " + " ".join(f"{v:.3f}" for v in levels) + " eV")
for name in ("P", "AP"):
    lq, mq, tf, amp, cold = result[name]
    print(f"{name}: charge from leads {sum(lq):.5f} electrons per cell")
    print(f"{name}: missed charge {sum(mq):.5f} electrons per cell")
    print(f"{name}: T at Fermi level, two spins {tf[0]:.4e} {tf[1]:.4e}")
    print(f"{name}: current 300 K {amp:.3f} pA, 10 K {cold:.3f} pA")
mq = result["P"][1]
print(f"P: missed charge by spin {mq[0]:.6f} {mq[1]:.6f} electrons")
print(f"P: missed spin moment {mq[0] - mq[1]:.3e} Bohr magneton")
tmr = 100 * (result["P"][3] / result["AP"][3] - 1)
print(f"magnetoresistance of this channel {tmr:.2f} percent")
print("SIZE OF NEGLECTED EFFECTS")
print(f"majority T, O 2s orbitals deleted {t_without:.4e}")
print(f"majority T, barrier lowered by 0.1 eV {t_shift:.4e}")
print(f"majority T, O 2p-like orbital added {t_p:.4e}")
print(f"majority missed charge with O 2p-like orbital {deep_p:.5f}")
print(f"peak potential of missed charge, unscreened {peak:.1f} V")
print(f"fraction of it giving a 0.1 V peak, unscreened {0.1 / peak:.2e}")
log_hole = (levels[-1] - MU_R) / KT / np.log(10)
print(f"log10 of thermal hole occupation {log_hole:.0f}")
print(f"field in barrier {BIAS / thick * 10:.2f} MV/cm over {thick:.2f} nm")
print("no test failed")
```

It prints:

```
TEST MODEL, lead hopping 1, energies in hopping units
bound energy -2.99374, device weight Z 0.92229
Z^2 0.85062, Z(1-Z) 0.07167
eta 1e-03: 2 eta term 0.84883, Gamma term 0.07153
eta 1e-04: 2 eta term 0.85045, Gamma term 0.07165
chemical potentials 0.5, -0.4; kT 0.1
charge from G Gamma G^dagger 0.1975 electrons
Landauer particle current 0.02331 (hopping/hbar)
empty start: bound occupation 0.0673
  late charge 0.2595, late current 0.02331
filled start: bound occupation 0.9896
  late charge 1.1102, late current 0.02331
two bound levels -3.7788, -2.7705
  largest sampled alternating current 0.0191
  mean current 0.00037, Landauer 0.00037
flux ring: bond currents 0.1217, -0.1217
Fe|MgO|Fe MODEL, rough parameters, energies from Fermi level
layers 4, spacing 0.21 nm, cell area 0.0882 nm2
iron hopping -4.0 eV, exchange splitting 2.0 eV
levels Mg 3s 5.0 eV, O 2s -18.0 eV
hoppings Mg-Mg -0.6, O-O -0.2, Mg-O -1.0 eV
couplings to iron: Mg -1.5, O -1.0 eV
bias 0.3 V, temperature 300 K, kT 0.02585 eV
majority band bottom, right lead -9.150 eV
majority bound levels -18.409 -18.214 -17.966 -17.726 eV
P: charge from leads 0.08677 electrons per cell
P: missed charge 7.98344 electrons per cell
P: T at Fermi level, two spins 1.2246e-07 1.3400e-07
P: current 300 K 3.021 pA, 10 K 3.012 pA
AP: charge from leads 0.08677 electrons per cell
AP: missed charge 7.98344 electrons per cell
AP: T at Fermi level, two spins 1.2882e-07 1.2739e-07
AP: current 300 K 3.018 pA, 10 K 3.009 pA
P: missed charge by spin 3.990647 3.992790 electrons
P: missed spin moment -2.143e-03 Bohr magneton
magnetoresistance of this channel 0.10 percent
SIZE OF NEGLECTED EFFECTS
majority T, O 2s orbitals deleted 1.4979e-07
majority T, barrier lowered by 0.1 eV 1.4405e-07
majority T, O 2p-like orbital added 2.7413e-05
majority missed charge with O 2p-like orbital 3.99055
peak potential of missed charge, unscreened 215.0 V
fraction of it giving a 0.1 V peak, unscreened 4.65e-04
log10 of thermal hole occupation -295
field in barrier 2.86 MV/cm over 1.05 nm
no test failed
```
